End curvatures of a tightly wound frictionless scroll

**1. The situation**

A thin film with a built-in strain gradient curls up when it is released. Left free, every piece of it would take the same curvature k, its natural curvature. A short film does so and becomes an arc of radius 1/k. A film longer than 2π/k cannot, as long as its turns stay in one plane, because they would have to occupy the same place. (A narrow ribbon can avoid this by shifting sideways into a helix; that case is left aside here.) Rolled up from one end, it winds into a single scroll in which the inner turns are bent more than they would like and the outer turns less. If the turns can slide over each other, the scroll chooses its own radius. The question is which radius it chooses.

The answer is that the curvatures at the two ends of the film average to k:

(κ_i + κ_o)/2 = k, with κ_i = 1/r_i and κ_o = 1/r_o.

Here r_i and r_o are the radii of curvature at the inner and outer ends.

**2. Model and conventions**

The film has length L, bending stiffness B per unit width and uniform k > 0. It does not stretch. Its curvature κ is counted positive in the sense in which it curls, and s is arc length along its middle line. The bending energy per unit width is

E = (B/2) ∫ (κ − k)² ds.

"Tightly wound" means that neighbouring turns touch, so their middle lines are a distance h apart along the normal, where h is the film thickness. There is no friction and, until section 8, no adhesion. I assume h ≪ r_i and at least one full turn of overlap. Both ends are free to slide.

**3. The shape of touching turns**

Let φ be the angle of the tangent. The unit tangent and outward normal are

t = (cos φ, sin φ), n = (sin φ, −cos φ), so that dn/dφ = t.

With ρ = 1/κ the radius of curvature, the middle line x(φ) obeys dx/dφ = ρt. Touching turns satisfy

x(φ + 2π) − x(φ) = h n(φ).

Differentiating gives [ρ(φ + 2π) − ρ(φ)] t = h t. The radius of curvature therefore grows by h per turn, and

ρ(φ) = aφ + p(φ), a = h/2π,

where p has period 2π. The touching condition itself must also hold. The part aφ satisfies it alone, since integration by parts over one turn gives

∫ aφ′ t dφ′ = [aφ′ n] − a∫ n dφ′ = 2πa n = h n.

Hence ∫ p t dφ = 0 over a turn: p has no first harmonic. A constant in p merely shifts the origin of φ. What remains, harmonics two and higher, makes the scroll oval.

The round scroll has p = 0 and is the involute of a circle. Since ds = ρ dφ and dρ = a dφ,

ds = ρ dρ/a = (2π/h) ρ dρ,

L = (π/h)(r_o² − r_i²).   (1)

Equation (1) says that the film's cross-section Lh fills a ring of area π(r_o² − r_i²).

**4. Why the scroll is round**

Write ρ₀ = aφ and let Φ be the total angle wound. With ds = ρ dφ,

E = (B/2) [∫ dφ/ρ − 2kΦ + k²L].

Compare round and oval scrolls with the same whole number of turns N and the same L, so that p has zero mean. Then ∫ dφ/ρ alone differs, and the identity

1/(ρ₀ + p) = 1/ρ₀ − p/ρ₀² + p²/[ρ₀²(ρ₀ + p)]

splits the difference into two parts. The quadratic part is positive and adds up turn by turn; for amplitude ε and typical radius r it is of order Nε²/r³. The linear part nearly cancels within each turn, because p has zero mean and ρ₀ changes only by h there. What is left is of order hε/r³ per turn, or Nhε/r³ in all. Ovality therefore costs energy once ε exceeds about h. The scroll is round up to such small deviations, and I take p = 0 from here on.

**5. The minimum**

Insert κ = 1/ρ and ds = (2π/h)ρ dρ:

E = (πB/h) ∫ (1/ρ − k)² ρ dρ = (πB/h) ∫ (1/ρ − 2k + k²ρ) dρ

= (πB/h) [ln(r_o/r_i) − 2k(r_o − r_i) + k²(r_o² − r_i²)/2].   (2)

At fixed L the last term is constant by (1), and the two radii are tied by

r_o dr_o = r_i dr_i, so dr_o/dr_i = r_i/r_o.

The derivative of (2) is then

dE/dr_i = (πB/h) [r_i/r_o² − 1/r_i − 2k(r_i/r_o − 1)].

The first two terms combine to

r_i/r_o² − 1/r_i = −(r_o − r_i)(r_o + r_i)/(r_i r_o²) = −[(r_o − r_i)/r_o] (1/r_i + 1/r_o),

and the last is 2k(r_o − r_i)/r_o. Therefore

dE/dr_i = (πB/h) [(r_o − r_i)/r_o] [2k − 1/r_i − 1/r_o].   (3)

The factor before the last bracket is positive. By (1), r_o grows with r_i, so the last bracket rises steadily, from −∞ at r_i → 0 to 2k at r_i → ∞. It vanishes once. The energy falls before that point and rises after it, so the point is the global minimum among single round scrolls of this length:

(1/r_i + 1/r_o)/2 = k.   (4)

The stiffness B has dropped out.

**6. What the law means**

Imagine the spiral as a fixed track along which the film slides outwards by ds. In the interior, each place on the track is still occupied by film of the same curvature. The net change is that a length ds has vanished at the inner end and appeared at the outer end:

dE = (B/2)[(κ_o − k)² − (κ_i − k)²] ds.

At equilibrium the energy densities at the two ends are equal. Since κ_i ≠ κ_o, the two deviations from k must be opposite, κ_i − k = k − κ_o, which is (4). With m = (κ_i + κ_o)/2, the force per unit width that drives outward sliding is

f = −dE/ds = B(κ_i − κ_o)(m − k).   (5)

A scroll wound too tightly (m > k) feeds film outwards and opens.

Equation (4) concerns the curvatures at the ends. The average over a whole end turn differs slightly: the first turn has length 2π(r_i + h/2), hence average curvature 1/(r_i + h/2), and the last has 1/(r_o − h/2). Nor does a real free tip keep the spiral's curvature, since its bending moment must vanish. The tip can relax over a length of order r, with an energy of order B/r. Its derivative with respect to r_i is of order B/r², against B/(hr) in (3), so this correction is at most of relative order h/r.

**7. The radii, and two limits**

Put κ_i = k(1 + δ) and κ_o = k(1 − δ), which satisfies (4). Equation (1) becomes

Lhk²/π = 1/(1 − δ)² − 1/(1 + δ)² = 4δ/(1 − δ²)².   (6)

The right side rises from 0 to ∞ as δ goes from 0 to 1, so each length has one δ. Call the left side Λ.

Small Λ: δ ≈ Λ/4. The end radii lie almost symmetrically about 1/k.

Large Λ: δ → 1 and (1 − δ²)² → 4(1 − δ)², so 1 − δ ≈ 1/√Λ. Then r_o ≈ √(Lh/π), as for a solid roll, while

r_i = 1/[k(1 + δ)] → 1/(2k).

However long the film, the inner end radius r_i never shrinks below half the natural radius.

With r_o/r_i = (1 + δ)/(1 − δ), r_o − r_i = 2δ/[k(1 − δ²)] and (6), the energy (2) at the minimum is

E = (πB/h) [2 artanh δ − 4δ/(1 − δ²) + 2δ/(1 − δ²)²].   (7)

For small δ the terms linear in δ cancel (2 − 4 + 2 = 0) and the cubic ones leave (2/3 − 4 + 4)δ³, so E ≈ (2πB/3h)δ³.

**8. Does the scroll hold itself tight?**

Contact was assumed, and it must be shown that the turns press on each other. Push a thin spacer of thickness g between two turns at radius r. It takes the place of a film length 2πrg/h, which reappears at the outer end. Any readjustment of the radii changes E only at second order, since E is at its minimum. Thus

dE = (2πrg/h)(B/2)[(κ_o − k)² − (κ − k)²], κ = 1/r.

This equals the work P·2πr·g done against the contact pressure P. Factoring the difference of squares and using κ_o − 2k = −κ_i,

P = (B/2h)(κ_i − κ)(κ − κ_o).   (8)

This is positive everywhere between the ends, so the contact sustains itself in the body of the scroll. The ends are an exception: to bring its bending moment to zero, the film lifts off its neighbour over roughly a third of a turn behind each tip, in the example below by one to three thicknesses, and touches again only at the tip. It is the pressure averaged around a turn, to leading order in h/r; concentrated forces at the tips are not resolved. The product is largest midway between κ_i and κ_o, where κ = k:

P_max = B(κ_i − κ_o)²/(8h).

The turns press hardest where the film has its natural curvature.

The pressure also gives the tension T per unit width. Cutting one turn along a diameter and balancing the forces on its two faces gives T = −h d(rP)/dr. From (8), rP = (B/2h)[κ_i + κ_o − 1/r − κ_iκ_o r], hence

T = (B/2)(κ_iκ_o − κ²).

The inner turns are in compression and the outer ones in tension. This is what a frictionless rod requires: contact forces are normal to it, so dT/ds = −κ dM/ds with bending moment M = B(κ − k), and T + Bκ²/2 must be constant along the film.

**Adhesion.** Let each exposed face cost γ per unit area. The exposed faces are the inside of the first turn and the outside of the last, so the added energy is 2πγ(r_i + r_o), with derivative 2πγ(r_o + r_i)/r_o. Adding this to (3), whose last bracket is 2(k − m), and setting the sum to zero gives

m − k = (γh/B)(r_o + r_i)/(r_o − r_i).   (9)

Adhesion tightens the scroll.

**Friction.** When the film slides by ds, a turn of radius r rotates by ds/r and the next by ds/(r + h). Their touching faces slip by about r[ds/r − ds/(r + h)] ≈ (h/r)ds. With friction coefficient μ, the work lost is μP(h/r)ds per unit area. Summed over the film, with length element 2πr dr/h, this is a resisting force 2πμ∫P dr. By (5) the scroll sticks as long as

|m − k| ≤ 2πμ ∫P dr/[B(κ_i − κ_o)].

Integrating (8) from r_i to r_o, with κ_iκ_o(r_o − r_i) = κ_i − κ_o, gives

∫P dr = (B/h)[k ln(r_o/r_i) − (κ_i − κ_o)] = (2Bk/h)(artanh δ − δ).

Since κ_i − κ_o = 2kδ, the sticking range is

|m − k|/k ≤ (2πμ/hk)(artanh δ/δ − 1).   (10)

This is an estimate, because it uses the frictionless pressure. Friction itself changes that pressure, so (10) is reliable only while 2πμN ≪ 1. For small δ the right side is 2πμδ²/(3hk), and the number of turns is N ≈ 2δ/(hk), so it equals (π/3)μNδ. The spread of curvatures in the scroll is itself of order δ. In that regime the law is therefore a useful prediction only if μN ≪ 1.

**9. A worked example**

Take round parameters: h = 100 nm, 1/k = 5 µm, L = 1 mm, Young's modulus Y = 100 GPa and Poisson ratio ν = 0.3. For a plate bent into a cylinder,

B = Yh³/[12(1 − ν²)] = 9.16 × 10⁻¹² N m.

The parameter in (6) is

Λ = (1000 µm)(0.1 µm)(0.2 µm⁻¹)²/π = 1.273.

Solving (6) numerically by bracketing the root gives δ = 0.2727. The short-film formula Λ/4 would give 0.318, about 17 % too much. The radii are

r_i = 5 µm/1.2727 = 3.93 µm, r_o = 5 µm/0.7273 = 6.88 µm.

The end curvatures, 0.2545 and 0.1455 µm⁻¹, average to 0.2000 µm⁻¹. Averages over whole end turns give 0.1989 µm⁻¹ instead, about half a per cent lower. The scroll has (6.875 − 3.929)/0.1 ≈ 29.5 turns, and h/r_i = 0.025.

Equation (7) gives E = 5.09 µJ per metre of width. Two other windings of the same film, evaluated with (2), cost more:

- Inner radius set to 1/k: 9.14 µJ/m. The first turn is content, but all the others are too flat.
- Mean of the end radii set to 1/k: 6.59 µJ/m. Equation (1) then gives r_o − r_i = Lhk/(2π) = 3.18 µm and end radii of 3.41 and 6.59 µm. Averaging radii is not the same as averaging curvatures.

These comparisons are between single scrolls. A film with both ends free can also roll up from both ends into two smaller scrolls. For small δ the energy grows as L³, so two scrolls of half the length together cost only about a quarter as much. The flat bridge between them, about 12 µm long here, adds Bk²/2 per unit length. The total is about 3.6 µJ/m, less than for the best single scroll. Equation (4) selects the radius of a single scroll; it does not say how many scrolls form.

The peak contact pressure, with κ_i − κ_o = 2δk = 0.109 µm⁻¹, is

P_max = (9.16 × 10⁻¹² N m)(1.09 × 10⁵ m⁻¹)²/(8 × 10⁻⁷ m) ≈ 136 kPa.

This is about 10⁻⁶ of Y, so squeezing of the film thickness is negligible. The largest bending strain, h/(2r_i), is 1.3 %, small enough for linear elasticity to be a fair approximation.

For adhesion take γ = 0.05 J/m², a rough value for weakly attracting faces. Minimising the sum of bending and surface energy numerically gives radii of 3.88 and 6.85 µm and a mean curvature 1.0 % above k, in accordance with (9). Since B varies as h³, the shift grows quickly in thinner films: at h = 20 nm, with the same k and Λ, it is about 20 %.

Friction is far more serious. The right side of (10) is 8.2μ. For μ = 0.001 the mean curvature may stick anywhere within 0.8 % of k. For μ = 0.1 the right side is 0.82, far outside the range where (10) is reliable, and the law then gives no sharp prediction. Keeping the friction range itself within 1 % of k needs μ below about 0.0012; the tip correction of section 6, at most of relative order h/r, comes on top of that. Faces that adhere also resist sliding without any load. A uniform shear strength τ gives a resisting force 2πτ(r_o − r_i), and by (5) about 100 Pa is then enough to hold the mean curvature 1 % away from k.

**10. Beside real rolled films**

The example lies in the regime of strained semiconductor nanomembranes that are released from a substrate and roll into microtubes. Thicknesses of tens to hundreds of nanometres and radii of micrometres occur there. In a bilayer of two equal layers, h = 100 nm and 1/k = 5 µm need a misfit of about 1 % across a 50 nm layer. That is above the equilibrium critical thickness for dislocations in a GaAs-like epitaxial film, roughly 10 to 20 nm at this misfit, so epitaxial films with this ratio of h to 1/k are usually thinner or metastable. Single-crystal films are elastically anisotropic. This changes B, which does not enter (4) or (6), though it enters (9). The elastic constants also affect k, which must be taken as the curvature preferred in cylindrical bending along the rolling direction; for an isotropic film with an equibiaxial strain gradient it is (1 + ν) times the curvature of a small piece free to bend both ways.

The assumption most at risk is free sliding. Such a film can roll up progressively as it is released, with its far end still attached. If the first turn forms at radius 1/k and then sticks, the result is the first alternative winding above. By (1) its outer radius is 5 µm × √2.273 = 7.54 µm, and its mean end curvature is (0.2000 + 0.1327)/2 = 0.166 µm⁻¹, some 17 % below k. Equation (10) cannot say whether friction holds it there, because this far from the minimum the pressure (8) no longer applies. A shear strength that does not depend on load can hold it: balancing 2πτ(r_o − r_i) against (5) gives τ ≈ 1.3 kPa, which is very little for solid faces that adhere. The inner radius would then be 5.0 µm instead of 3.9 µm.

Equation (4) is thus a rule for single scrolls wound in a plane rather than as a helix, with both ends free, uniform k, many thin turns, weak adhesion in the sense of (9) and very slippery faces. Where the faces are not slippery, the radius records how the film was rolled as well as its natural curvature.

Numerical values quoted here were computed with a short program.
